# Debugging a numerical check: Counting Lopez Sancho decimation steps for a chain lead

```python
"""Decimation count for a semi-infinite one-orbital chain lead.

Result under test: at band centre, with eta << t, the number of steps for
relative surface-Green-function error delta is
    ceil(log2(t/eta) + log2(ln(2/delta))),
because n steps represent a chain of 2**n sites.
t: hopping (eV); eta: imaginary energy (eV); delta: relative error;
lam: decaying Bloch factor; kappa = -ln|lam|: amplitude decay per site.
Site energy is zero. High precision separates the law from rounding.
"""
import math
import numpy as np
import mpmath as mp
from scipy.linalg import solve_banded
from scipy.constants import k as k_B, e as charge, hbar

mp.mp.dps = 80
t = 1.0
spacing_nm = 0.3
eta = 1e-3
delta = 1e-6
hop_tol = 1e-6


def bloch_factor(energy, damping):
    x = mp.mpc(energy, damping) / t
    root = mp.sqrt(x * x - 4)
    candidates = [(x + root) / 2, (x - root) / 2]
    return min(candidates, key=abs)


def decimate(energy, damping, steps):
    """Surface Green function and hopping after 0, 1, ..., steps."""
    bulk = mp.mpc(energy, damping)
    surface = bulk
    hop = mp.mpc(t)
    history = [(1 / surface, hop)]
    for _ in range(steps):
        shift = hop * hop / bulk
        surface -= shift
        bulk -= 2 * shift
        hop = shift
        history.append((1 / surface, hop))
    return history


def direct_count(energy, damping, tolerance):
    """First step from which the error stays below tolerance."""
    limit = bloch_factor(energy, damping) / t
    errors = [abs(g / limit - 1)
              for g, _ in decimate(energy, damping, 45)]
    bad = [n for n, err in enumerate(errors) if err > tolerance]
    assert bad[-1] < 45
    return bad[-1] + 1


def estimate(damping, tolerance):
    return math.log2(t / damping) + math.log2(math.log(2 / tolerance))


# Doubling: decimated result against an explicit finite chain.
history = decimate(0, eta, 20)
for n in range(1, 9):
    size = 2**n
    matrix = np.diag(np.full(size, 1j * eta))
    matrix -= t * (np.eye(size, k=1) + np.eye(size, k=-1))
    source = np.zeros(size, complex)
    source[0] = 1
    finite_g = np.linalg.solve(matrix, source)[0]
    assert abs(finite_g / complex(history[n][0]) - 1) < 1e-8

# Semi-infinite limit against a very long explicit chain.
long_size = 40000
bands = np.full((3, long_size), -t, complex)
bands[1] = 1j * eta
source = np.zeros(long_size, complex)
source[0] = 1
long_g = solve_banded((1, 1), bands, source)[0]
limit = bloch_factor(0, eta) / t
assert abs(long_g / complex(limit) - 1) < 1e-9
eta_shift = abs(long_g + 1j / t) * t
assert abs(eta_shift / (eta / (2 * t)) - 1) < 0.01

# Error and hopping laws against direct decimation.
kappa = mp.asinh(mp.mpf(eta) / (2 * t))
q = mp.exp(-2 * kappa)
errors = [abs(g / limit - 1) for g, _ in history]
for n in range(1, 18):
    size = 2**n
    law = (1 + q) / (mp.exp(2 * kappa * size) + q)
    hop_law = t * mp.cosh(kappa) / mp.sinh(kappa * size)
    assert abs(errors[n] / law - 1) < mp.mpf("1e-30")
    assert abs(abs(history[n][1]) / hop_law - 1) < mp.mpf("1e-30")
assert abs(errors[14] / (abs(history[14][1] / t)**2 / 2) - 1) < 0.01

# Step counts and the one-step cost of halving eta.
eta_list = [1e-1, 1e-2, 1e-3, 1e-4, 1e-5, 1e-6]
counts = [direct_count(0, value, delta) for value in eta_list]
for value, count in zip(eta_list, counts):
    assert count == math.ceil(estimate(value, delta))
halving = [direct_count(0, t / 2**m, delta) for m in range(4, 21)]
assert all(step == 1 for step in np.diff(halving))

hop_count = next(n for n, (_, hop) in enumerate(history)
                 if abs(hop) <= hop_tol * t)
hop_estimate = (math.log2(t / eta) + 1
                + math.log2(math.asinh(1 / hop_tol)))
assert hop_count == math.ceil(hop_estimate)

# Growth by one site at a time.
site_g = 1 / (1j * eta)
last_bad = 0
for size in range(1, 30001):
    if abs(site_g / complex(limit) - 1) > delta:
        last_bad = size
    site_g = 1 / (1j * eta - t * t * site_g)
site_count = last_bad + 1
site_estimate = t / eta * math.log(2 / delta)
assert abs(site_count / site_estimate - 1) < 0.002

# Band edge and gap: different growth with 1/eta.
small_eta = eta / 2**16
edge_kappa = float(-mp.log(abs(bloch_factor(2 * t, eta))))
assert abs(edge_kappa / math.sqrt(eta / (2 * t)) - 1) < 0.01
strict = mp.mpf("1e-30")
growth = []
for energy in (0, 2 * t, 2.2 * t):
    growth.append(direct_count(energy, small_eta, strict)
                  - direct_count(energy, eta, strict))
assert growth[0] == 16
assert growth[1] in (7, 8)
assert growth[2] == 0
edge_count = direct_count(2 * t, eta, delta)
gap_count = direct_count(2.2 * t, eta, delta)


def block_decimate(onsite, coupling, damping, steps=45):
    """Two-site layers; returns end Green function and hopping count."""
    z = 1j * damping * np.eye(2)
    surface = onsite.astype(complex)
    bulk = surface.copy()
    right = coupling.astype(complex)
    left = right.conj().T
    count = None
    for n in range(steps + 1):
        size = max(np.max(abs(right)), np.max(abs(left)))
        if count is None and size <= hop_tol * t:
            count = n
        inner = np.linalg.inv(z - bulk)
        outward = right @ inner @ left
        surface = surface + outward
        bulk = bulk + outward + left @ inner @ right
        right = right @ inner @ right
        left = left @ inner @ left
    return np.linalg.inv(z - surface)[0, 0], count


pair = np.array([[0, t], [t, 0]])
link = np.array([[0, 0], [t, 0]])


def scalar_double(damping):
    bulk = surface = 1j * damping
    hop = complex(t)
    for _ in range(45):
        shift = hop * hop / bulk
        surface -= shift
        bulk -= 2 * shift
        hop = shift
    return 1 / surface


# Rounding: scalar steps and two-site layers on the same eta samples.
rng = np.random.default_rng(4)
machine_eps = np.finfo(float).eps
round_scalar, round_pair = [], []
round_eta = [1e-3, 1e-4, 1e-5, 1e-6]
for base in round_eta:
    scalar_errors, pair_errors = [], []
    for value in base * (1 + 0.5 * rng.random(40)):
        exact = -1j * math.exp(-math.asinh(value / (2 * t))) / t
        scalar_errors.append(abs(scalar_double(value) / exact - 1))
        pair_g = block_decimate(pair, link, value)[0]
        pair_errors.append(abs(pair_g / exact - 1))
    round_scalar.append(max(scalar_errors))
    round_pair.append(max(pair_errors))
    scaled = max(scalar_errors) * (base / t)**2 / machine_eps
    assert 0.02 < scaled < 50
assert round_pair[-1] < 1e-9
assert round_pair[-1] < 1e-4 * round_scalar[-1]

# Effects left out of the nearest-neighbour uniform chain.
thermal = k_B * 300 / charge
thermal_count = direct_count(5 * thermal, eta, delta)
uniform_count = block_decimate(pair, link, eta)[1]
second_hop = 0.1 * t
second_link = np.array([[second_hop, 0], [t, second_hop]])
second_count = block_decimate(pair, second_link, eta)[1]
assert abs(second_count - uniform_count) <= 1
strong, weak = 1.05 * t, 0.95 * t
dimer_pair = np.array([[0, strong], [strong, 0]])
dimer_link = np.array([[0, 0], [weak, 0]])
dimer_count = block_decimate(dimer_pair, dimer_link, eta)[1]
dimer_small = block_decimate(dimer_pair, dimer_link, 1e-6)[1]
assert dimer_count == dimer_small < uniform_count
phases = np.linspace(0, 2 * np.pi, 2001)
dimer_gap = 2 * np.min(abs(strong + weak * np.exp(1j * phases)))
assert abs(dimer_gap - 2 * (strong - weak)) < 1e-10
path_nm = 30.0
path_eta = t * spacing_nm / path_nm
path_count = direct_count(0, path_eta, delta)
decay_nm = spacing_nm / (2 * float(kappa))
lifetime_ps = hbar / (2 * eta * charge) * 1e12

main_count = counts[2]
print(f"hopping t = {t:.3f} eV")
print(f"site spacing = {spacing_nm:.3f} nm")
print(f"main eta = {eta * 1e3:.3f} meV")
print(f"relative error target = {delta:.1e} (dimensionless)")
print(f"kappa = {float(kappa):.6e} per site")
print(f"log2(t/eta) = {math.log2(t / eta):.4f} steps")
print(f"log2 ln(2/delta) = {math.log2(math.log(2 / delta)):.4f} steps")
print(f"unrounded estimate = {estimate(eta, delta):.4f} steps")
print(f"direct count = {main_count} steps")
print(f"represented chain = {2**main_count} sites")
print(f"represented length = {2**main_count * spacing_nm / 1e3:.4f} um")
for n in range(9, 16):
    print(f"n={n}: relative error = {float(errors[n]):.4e}")
for value, count in zip(eta_list, counts):
    print(f"eta={value:.0e} eV: estimate {estimate(value, delta):.3f}, "
          f"direct {count} steps")
print(f"one-site growth: direct {site_count} sites")
print(f"one-site growth: estimate {site_estimate:.1f} sites")
print(f"hopping tolerance/t = {hop_tol:.1e} (dimensionless)")
print(f"hopping stop: estimate {hop_estimate:.3f}, direct {hop_count} steps")
print(f"hopping after first step = {float(abs(history[1][1])):.3f} eV")
print(f"relative shift of g due to eta = {eta_shift:.4e}")
print(f"band edge E=2t: {edge_count} steps")
print(f"outside band E=2.2t: {gap_count} steps")
print(f"extra steps for eta/2^16, error target {float(strict):.0e}:")
print(f"  centre {growth[0]}, edge {growth[1]}, outside {growth[2]} steps")
print("largest relative rounding error, 40 eta values per row:")
for base, one, two in zip(round_eta, round_scalar, round_pair):
    print(f"  eta={base:.0e} to {1.5 * base:.1e} eV: "
          f"scalar {one:.2e}, pair {two:.2e}")
print(f"density decay length from eta = {decay_nm:.3f} nm")
print(f"density lifetime from eta = {lifetime_ps:.4f} ps")
print(f"kT at 300 K = {thermal * 1e3:.3f} meV")
print(f"count at E=5kT = {thermal_count} steps")
print(f"pair layers, hopping stop: uniform {uniform_count} steps")
print(f"  second-neighbour hopping {second_hop:.2f} eV: {second_count} steps")
print(f"  bonds {strong:.2f}/{weak:.2f} eV: gap {dimer_gap:.3f} eV")
print(f"  alternating bonds: {dimer_count} steps at eta={eta:.0e} eV")
print(f"  alternating bonds: {dimer_small} steps at eta=1e-06 eV")
print(f"rough mean free path {path_nm:.1f} nm: eta {path_eta * 1e3:.2f} meV")
print(f"count at that eta = {path_count} steps")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 92, in <module>
    assert abs(errors[n] / law - 1) < mp.mpf("1e-30")
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: At the last tested step (n = 17) the relative error of the Green function is only about 10^-57, and the program obtains it by subtracting two nearly equal numbers held to 80 digits. After that cancellation and the rounding loss of decimation at band centre, fewer than 30 digits of the error remain, so the comparison with the error law to one part in 10^30 could not succeed. The working precision is raised from 80 to 160 digits; the formulas, tested cases and tolerances are unchanged.

The change:

```diff
@@ -15,5 +15,6 @@
 from scipy.constants import k as k_B, e as charge, hbar
 
-mp.mp.dps = 80
+# Errors near 1e-57 are found by subtraction and compared to 30 digits.
+mp.mp.dps = 160
 t = 1.0
 spacing_nm = 0.3
```

After the repair:

```
hopping t = 1.000 eV
site spacing = 0.300 nm
main eta = 1.000 meV
relative error target = 1.0e-06 (dimensionless)
kappa = 5.000000e-04 per site
log2(t/eta) = 9.9658 steps
log2 ln(2/delta) = 3.8588 steps
unrounded estimate = 13.8246 steps
direct count = 14 steps
represented chain = 16384 sites
represented length = 4.9152 um
n=9: relative error = 7.4936e-01
n=10: relative error = 5.2837e-01
n=11: relative error = 2.2842e-01
n=12: relative error = 3.2718e-02
n=13: relative error = 5.5329e-04
n=14: relative error = 1.5323e-07
n=15: relative error = 1.1745e-14
eta=1e-01 eV: estimate 7.181, direct 8 steps
eta=1e-02 eV: estimate 10.503, direct 11 steps
eta=1e-03 eV: estimate 13.825, direct 14 steps
eta=1e-04 eV: estimate 17.147, direct 18 steps
eta=1e-05 eV: estimate 20.468, direct 21 steps
eta=1e-06 eV: estimate 23.790, direct 24 steps
one-site growth: direct 14509 sites
one-site growth: estimate 14508.7 sites
hopping tolerance/t = 1.0e-06 (dimensionless)
hopping stop: estimate 14.825, direct 15 steps
hopping after first step = 1000.000 eV
relative shift of g due to eta = 4.9988e-04
band edge E=2t: 8 steps
outside band E=2.2t: 4 steps
extra steps for eta/2^16, error target 1e-30:
  centre 16, edge 8, outside 0 steps
largest relative rounding error, 40 eta values per row:
  eta=1e-03 to 1.5e-03 eV: scalar 9.09e-11, pair 3.62e-14
  eta=1e-04 to 1.5e-04 eV: scalar 1.24e-08, pair 5.30e-13
  eta=1e-05 to 1.5e-05 eV: scalar 1.39e-06, pair 3.15e-12
  eta=1e-06 to 1.5e-06 eV: scalar 9.31e-05, pair 2.38e-11
density decay length from eta = 300.000 nm
density lifetime from eta = 0.3291 ps
kT at 300 K = 25.852 meV
count at E=5kT = 14 steps
pair layers, hopping stop: uniform 14 steps
  second-neighbour hopping 0.10 eV: 14 steps
  bonds 1.05/0.95 eV: gap 0.200 eV
  alternating bonds: 8 steps at eta=1e-03 eV
  alternating bonds: 8 steps at eta=1e-06 eV
rough mean free path 30.0 nm: eta 10.00 meV
count at that eta = 11 steps
all assertions hold
```
